# Flux-Weighted Normal Velocities for Particle Injection from a Stationary Reservoir: test program

```python
# RESULT UNDER TEST
# Atoms entering through a plane face from a stationary equilibrium gas have
# normal-velocity density g(v) = v/s^2 exp(-v^2/(2 s^2)), v > 0, with
# s = sqrt(kT/m). Their mean normal energy is kT. The half-Maxwellian
# h(v) = sqrt(2/pi)/s exp(-v^2/(2 s^2)) gives only kT/2 per entrant.
# In an initially empty box fed from two faces, h also gives a density that
# grows logarithmically with time as long as collisions are absent.
# Symbols: n reservoir density, T temperature, m atomic mass, u = v/s,
# b = x^2/(2 s^2 t^2) for distance x from each face and filling time t.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import erf, erfc, exp1

rng = np.random.default_rng(20241)
k_B = const.k
mass = (const.physical_constants["alpha particle mass"][0]
        + 2 * const.m_e)  # electronic binding energy is negligible here
temperature = 300.0
pressure_mtorr = 1.0
pressure = pressure_mtorr * 1e-3 * const.torr
box_length = 1.0e-3
midpoint = box_length / 2
fill_time = 10.0e-6
thermal_energy = k_B * temperature
s = np.sqrt(thermal_energy / mass)
density = pressure / thermal_energy
mean_speed = np.sqrt(8 * thermal_energy / (np.pi * mass))
flux = density * mean_speed / 4
meV = const.e * 1e-3


def maxwell(u):
    return np.exp(-u * u / 2) / np.sqrt(2 * np.pi)


def cdf_flux(u):
    return -np.expm1(-u * u / 2)


def cdf_half(u):
    return erf(u / np.sqrt(2))


def ks_distance(sample, cdf):
    ordered = np.sort(sample)
    count = len(ordered)
    values = cdf(ordered)
    upper = np.max(np.arange(1, count + 1) / count - values)
    lower = np.max(values - np.arange(count) / count)
    return max(upper, lower)


# Moments from the defining Maxwellian, compared with closed forms.
moment = [quad(lambda u, p=p: u**p * maxwell(u), 0, np.inf)[0]
          for p in range(4)]
assert np.isclose(density * s * moment[1], flux, rtol=1e-8)
speed_flux = s * np.sqrt(np.pi / 2)
speed_half = s * np.sqrt(2 / np.pi)
assert np.isclose(s * moment[2] / moment[1], speed_flux, rtol=1e-8)
assert np.isclose(s * moment[1] / moment[0], speed_half, rtol=1e-8)
energy_flux_law = thermal_energy
energy_half_law = thermal_energy / 2
assert np.isclose(0.5 * mass * s**2 * moment[3] / moment[1],
                  energy_flux_law, rtol=1e-8)
assert np.isclose(0.5 * mass * s**2 * moment[2] / moment[0],
                  energy_half_law, rtol=1e-8)

# A reservoir volume filled with ordinary Maxwellian atoms is moved one step.
# Length unit: s times the step. Depth 6 loses only atoms faster than 6 s.
number = 3_000_000
depth = 6.0
start = -depth * rng.random(number)
velocity = rng.standard_normal((3, number))
end = start + velocity[0]
crossed = end > 0
normal = velocity[0, crossed]
crossers = len(normal)
mc_flux_ratio = crossers / number * depth * density * s / flux
mc_normal_energy = np.mean(normal**2) / 2
mc_total_energy = np.mean(np.sum(velocity[:, crossed]**2, axis=0)) / 2
ks_right = ks_distance(normal, cdf_flux)
ks_wrong = ks_distance(normal, cdf_half)
# Statistical errors are about 0.2 percent; limits are about five times that.
assert abs(mc_flux_ratio - 1) < 0.012
assert abs(mc_normal_energy - energy_flux_law / thermal_energy) < 0.012
assert abs(mc_total_energy - 2) < 0.016
assert ks_right < 0.006
assert ks_wrong > 0.25
remaining_fraction = end[crossed] / normal
ks_uniform = ks_distance(remaining_fraction, lambda r: r)
entry_correlation = np.corrcoef(remaining_fraction, normal)[0, 1]
assert ks_uniform < 0.006
assert abs(entry_correlation) < 0.012
del start, velocity, end, crossed


# Closed forms for the filling box, both streams included.
def b_value(time):
    return (midpoint / (s * time))**2 / 2


def density_right(time):
    return erfc(np.sqrt(b_value(time)))


def density_wrong(time):
    return exp1(b_value(time)) / np.pi


def temp_right(time):
    b = b_value(time)
    extra = 2 * np.sqrt(b) * np.exp(-b) / (np.sqrt(np.pi) * erfc(np.sqrt(b)))
    return temperature * (1 + extra)


def temp_wrong(time):
    b = b_value(time)
    return temperature * 2 * np.exp(-b) / exp1(b)


# The logarithmic density from direct integration over arrived speeds.
def density_wrong_quadrature(time):
    lowest = midpoint / (s * time)
    integral = quad(lambda y: 2 * maxwell(np.exp(y)), np.log(lowest),
                    np.log(12.0), epsabs=1e-11, limit=200)[0]
    return 2 * flux / s * integral / density


for time in (2e-6, 1e-5, 1e-3):
    assert np.isclose(density_wrong_quadrature(time), density_wrong(time),
                      rtol=1e-7)
growth_per_decade = 2 * np.log(10) / np.pi
assert np.isclose(density_wrong_quadrature(1e-2)
                  - density_wrong_quadrature(1e-3),
                  growth_per_decade, rtol=1e-5)


# Particle filling of the box; by symmetry the second stream doubles density.
def simulate_filling(speeds):
    age = fill_time * rng.random(len(speeds))
    position = speeds * age
    width = box_length / 10
    inside = np.abs(position - midpoint) < width / 2
    per_area = flux * fill_time * np.count_nonzero(inside) / len(speeds)
    relative_density = 2 * per_area / width / density
    normal_temperature = mass * np.mean(speeds[inside]**2) / k_B
    return relative_density, normal_temperature


number_box = 4_000_000
uniform = 1 - rng.random(number_box)
sampled_flux = s * np.sqrt(-2 * np.log(uniform))
assert ks_distance(sampled_flux[:300000] / s,
                   lambda u: np.interp(u, np.sort(normal),
                                       np.arange(1, crossers + 1)
                                       / crossers)) < 0.008
mc_right = simulate_filling(sampled_flux)
mc_wrong = simulate_filling(s * np.abs(rng.standard_normal(number_box)))
# Sampling errors: below 0.5 percent in density, 0.7 percent in temperature.
assert np.isclose(mc_right[0], density_right(fill_time), rtol=0.02)
assert np.isclose(mc_wrong[0], density_wrong(fill_time), rtol=0.02)
assert np.isclose(mc_right[1], temp_right(fill_time), rtol=0.03)
assert np.isclose(mc_wrong[1], temp_wrong(fill_time), rtol=0.03)

# Pressure of two opposed streams, and the attempted repair h at 2T.
pressure_right = 2 * flux * mass * speed_flux
pressure_wrong = 2 * flux * mass * speed_half
assert np.isclose(pressure_right, pressure, rtol=1e-10)
hot_s = np.sqrt(2) * s
hot_speed = quad(lambda u: 2 * hot_s * u * maxwell(u), 0, np.inf)[0]
hot_energy = quad(lambda u: mass * (hot_s * u)**2 * maxwell(u),
                  0, np.inf)[0]
repair_momentum = hot_speed / speed_flux
assert np.isclose(hot_energy, thermal_energy, rtol=1e-8)
assert np.isclose(repair_momentum, 2 * np.sqrt(2) / np.pi, rtol=1e-8)

# Neglected effects; diameter and drift are rough assumed values.
diameter = 0.22e-9
cross_section = np.pi * diameter**2
free_path = 1 / (np.sqrt(2) * density * cross_section)
slow_collision = -np.expm1(-density * cross_section * mean_speed * fill_time)
wavelength = const.h / np.sqrt(2 * np.pi * mass * thermal_energy)
degeneracy = density * wavelength**3
gravity = mass * const.g * box_length / thermal_energy
drift = 10.0
drift_moments = [quad(lambda u, p=p: u**p * maxwell(u - drift / s),
                      0, np.inf)[0] for p in (1, 3)]
drift_flux_change = drift_moments[0] / moment[1] - 1
drift_energy_change = drift_moments[1] / (2 * drift_moments[0]) - 1

print(f"Temperature: {temperature:.0f} K")
print(f"Reservoir pressure: {pressure_mtorr:.3f} mTorr")
print(f"Helium atomic mass: {mass:.5e} kg")
print(f"Box length: {box_length*1e3:.2f} mm")
print(f"Thermal velocity s: {s:.2f} m/s")
print(f"Mean molecular speed: {mean_speed:.1f} m/s")
print(f"Reservoir density: {density:.4e} m^-3")
print(f"Entrant flux: {flux:.4e} m^-2 s^-1")
print(f"kT: {thermal_energy/meV:.3f} meV")
print(f"Mean normal speed, flux-weighted: {speed_flux:.1f} m/s")
print(f"Mean normal speed, half-Maxwellian: {speed_half:.1f} m/s")
print(f"Normal energy, flux-weighted: {energy_flux_law/meV:.3f} meV")
print(f"Normal energy, half-Maxwellian: {energy_half_law/meV:.3f} meV")
total_right = energy_flux_law + thermal_energy
total_wrong = energy_half_law + thermal_energy
print(f"Total energy, flux-weighted: {total_right/meV:.3f} meV")
print(f"Total energy, half-Maxwellian: {total_wrong/meV:.3f} meV")
print(f"Energy flux, correct: {flux*total_right:.2f} W/m^2")
print(f"Energy flux, wrong: {flux*total_wrong:.2f} W/m^2")
print(f"Two-stream pressure, correct: {pressure_right/const.torr*1e3:.4f} mTorr")
print(f"Two-stream pressure, wrong: {pressure_wrong/const.torr*1e3:.4f} mTorr")
print(f"Sampler speed at U=0.5: {s*np.sqrt(-2*np.log(0.5)):.1f} m/s")
print(f"Slow-entrant limit 0.1 s: {0.1*s:.2f} m/s")
print(f"Slow fraction, flux-weighted: {100*cdf_flux(0.1):.3f} %")
print(f"Slow fraction, half-Maxwellian: {100*cdf_half(0.1):.3f} %")
print(f"Volume test, number of crossers: {crossers} atoms")
print(f"Volume test, flux/formula: {mc_flux_ratio:.4f} (ratio)")
print(f"Volume test, normal energy/kT: {mc_normal_energy:.4f} (ratio)")
print(f"Volume test, total energy/kT: {mc_total_energy:.4f} (ratio)")
print(f"Largest CDF gap to flux law: {ks_right:.4f} (probability)")
print(f"Largest CDF gap to half-Maxwellian: {ks_wrong:.4f} (probability)")
for time in (2e-6, 5e-6, fill_time):
    print(f"t={time*1e6:.0f} us, midplane density/n: "
          f"correct {density_right(time):.4f}, wrong {density_wrong(time):.4f}")
    print(f"t={time*1e6:.0f} us, normal temperature: "
          f"correct {temp_right(time):.1f} K, wrong {temp_wrong(time):.1f} K")
print(f"b at t=10 us: {b_value(fill_time):.6f} (dimensionless)")
print(f"Simulated density/n at 10 us: correct {mc_right[0]:.4f}, "
      f"wrong {mc_wrong[0]:.4f}")
print(f"Simulated normal temperature at 10 us: correct {mc_right[1]:.1f} K, "
      f"wrong {mc_wrong[1]:.1f} K")
print(f"Late wrong-density gain per tenfold time: {growth_per_decade:.4f} n")
print(f"Half-Maxwellian at 2T, momentum ratio: {repair_momentum:.4f} (ratio)")
print(f"Assumed rough atomic diameter: {diameter*1e9:.2f} nm")
print(f"Mean free path: {free_path*1e3:.1f} mm")
print(f"Knudsen number: {free_path/box_length:.1f} (dimensionless)")
print(f"Collision chance of a stationary hard sphere at density n in 10 us: {100*slow_collision:.2f} %")
print(f"Degeneracy n lambda^3: {degeneracy:.2e} (dimensionless)")
print(f"Gravity m g L/kT: {gravity:.2e} (dimensionless)")
print(f"Assumed inward reservoir drift: {drift:.1f} m/s")
print(f"Drift change of entrant flux: {100*drift_flux_change:.3f} %")
print(f"Drift change of normal energy: {100*drift_energy_change:.3f} %")
print("PASS")
```

Printed output:

```
Temperature: 300 K
Reservoir pressure: 1.000 mTorr
Helium atomic mass: 6.64648e-27 kg
Box length: 1.00 mm
Thermal velocity s: 789.42 m/s
Mean molecular speed: 1259.7 m/s
Reservoir density: 3.2188e+19 m^-3
Entrant flux: 1.0137e+22 m^-2 s^-1
kT: 25.852 meV
Mean normal speed, flux-weighted: 989.4 m/s
Mean normal speed, half-Maxwellian: 629.9 m/s
Normal energy, flux-weighted: 25.852 meV
Normal energy, half-Maxwellian: 12.926 meV
Total energy, flux-weighted: 51.704 meV
Total energy, half-Maxwellian: 38.778 meV
Energy flux, correct: 83.97 W/m^2
Energy flux, wrong: 62.98 W/m^2
Two-stream pressure, correct: 1.0000 mTorr
Two-stream pressure, wrong: 0.6366 mTorr
Sampler speed at U=0.5: 929.5 m/s
Slow-entrant limit 0.1 s: 78.94 m/s
Slow fraction, flux-weighted: 0.499 %
Slow fraction, half-Maxwellian: 7.966 %
Volume test, number of crossers: 199081 atoms
Volume test, flux/formula: 0.9980 (ratio)
Volume test, normal energy/kT: 0.9973 (ratio)
Volume test, total energy/kT: 1.9945 (ratio)
Largest CDF gap to flux law: 0.0020 (probability)
Largest CDF gap to half-Maxwellian: 0.3027 (probability)
t=2 us, midplane density/n: correct 0.7515, wrong 0.7847
t=2 us, normal temperature: correct 395.9 K, wrong 231.5 K
t=5 us, midplane density/n: correct 0.8992, wrong 1.3548
t=5 us, normal temperature: correct 333.5 K, wrong 139.8 K
t=10 us, midplane density/n: correct 0.9495, wrong 1.7941
t=10 us, normal temperature: correct 315.9 K, wrong 106.2 K
b at t=10 us: 0.002006 (dimensionless)
Simulated density/n at 10 us: correct 0.9479, wrong 1.7945
Simulated normal temperature at 10 us: correct 317.6 K, wrong 106.4 K
Late wrong-density gain per tenfold time: 1.4659 n
Half-Maxwellian at 2T, momentum ratio: 0.9003 (ratio)
Assumed rough atomic diameter: 0.22 nm
Mean free path: 144.5 mm
Knudsen number: 144.5 (dimensionless)
Collision chance of a stationary hard sphere at density n in 10 us: 5.98 %
Degeneracy n lambda^3: 4.12e-12 (dimensionless)
Gravity m g L/kT: 1.57e-08 (dimensionless)
Assumed inward reservoir drift: 10.0 m/s
Drift change of entrant flux: 1.596 %
Drift change of normal energy: 0.797 %
PASS
```
